# Triangular pits that compensate the polar Zn-terminated ZnO(0001) surface, part 2

Triangular pits, one bilayer deep, compensate the polar Zn-terminated (0001) face of wurtzite ZnO. The lattice constants are \(a,c\); \(uc\) is the vertical bond length, ideally with \(u=3/8\). The lateral vectors are \(\mathbf a_1=a(1,0)\), \(\mathbf a_2=a(\tfrac12,\tfrac{\sqrt3}{2})\) and \(\mathbf t=\tfrac13(\mathbf a_1+\mathbf a_2)\). Top Zn\((i,j)\) lies at \(i\mathbf a_1+j\mathbf a_2\), depth 0; O\((i,j)\) is shifted by \(\mathbf t\), at depth \((\tfrac12-u)c\).

A pit of side \(n\) lacks the Zn with \(i,j\ge0\), \(i+j\le n-1\) and the O with \(i,j\ge0\), \(i+j\le n-2\): \(n(n+1)/2\) Zn and \(n(n-1)/2\) O, a net \(n\) Zn. Its \(3n\) edge O have each lost one neighbour: those with \(i,j\ge0\), \(i+j=n-1\), and O\((-1,j)\) and O\((i,-1)\) with \(0\le i,j\le n-1\).

A site has area \(A=\sqrt3a^2/2\), and \(N_s=1/A\). For one pit per \(N\) sites, with \(D_{\rm Zn}\) and \(D_{\rm O}\) dangling bonds, the electrons left after filling all O states number

\[
S=\tfrac12D_{\rm Zn}+\tfrac32D_{\rm O}-2D_{\rm O}
=\tfrac12(N-n)-\tfrac12(3n)=\tfrac12(N-4n).
\tag{6}
\]

Balance, \(S=0\), requires \(N=4n\). The pit density \(\rho\), or the densities \(\rho_n\) for mixed sides, then obey

\[
\rho=\frac{N_s}{4n}=\frac{1}{2\sqrt3\,n\,a^2}.
\tag{8}
\]

\[
\sum_n n\,\rho_n=\frac{N_s}{4}.
\tag{9}
\]

Let \(\theta\) be the net number of removed Zn per site; balance means \(\theta=1/4\). For planes of rigid ions \(\pm2e\), with \(\sigma_0=2e/A\), the potential drop grows per bilayer by

\[
\Delta\phi=\frac{\sigma_0c}{2\varepsilon_0}\left[(1-2u)-\theta\right].
\tag{10}
\]

This growth stops at

\[
\theta=1-2u .
\tag{11}
\]

At \(\theta=1/4\) and \(u>3/8\), the surface has excess negative charge of size

\[
\Delta\sigma=\sigma_0\left[\tfrac14-(1-2u)\right]=2\sigma_0\left(u-\tfrac38\right)
\tag{12}
\]

Part (f) asks whether the pits fit on one terrace. If no edge O is shared by two pits, which sides \(n\) can compensate the surface with pits of one size? What possibilities remain for larger pits?

**Solution.** A pit touches the O atoms it removes and the O atoms at its edge, together

\[
\frac{n(n-1)}2+3n=\frac{n(n+5)}2 .
\]

If no O is touched by two pits, this number cannot exceed the \(4n\) O atoms available per pit:

\[
\frac{n(n+5)}2\le4n\quad\Rightarrow\quad n\le3 .
\tag{13}
\]

All three sides can be realized, as explicit periodic arrangements show.

For \(n=1\), take the periods \(2\mathbf a_1\) and \(2\mathbf a_2\). The touched atoms O\((0,0)\), O\((-1,0)\) and O\((0,-1)\) are different modulo these periods.

For \(n=2\), take the lattice of all \((i,j)\) for which \(i+3j\) is a multiple of 8. It has one pit per 8 sites. The seven touched O atoms have the values 0, 1, 3, 7, 2, 5, 6 of \(i+3j\) modulo 8, all different.

For \(n=3\), take the periods \(6\mathbf a_1\) and \(2\mathbf a_1+2\mathbf a_2\), which enclose \(6\cdot2=12\) sites. Shifting by the second period brings every \(j\) to 0 or 1, and the first period then brings \(i\) into the range 0 to 5. The touched atoms become

\[
\begin{aligned}
j=0:&\quad i=-1,0,1,2\ \to\ 5,0,1,2 &&\text{in row }0,\\
j=2:&\quad i=-1,0\ \to\ 3,4 &&\text{in row }0,\\
j=1:&\quad i=-1,0,1\ \to\ 5,0,1 &&\text{in row }1,\\
j=-1:&\quad i=0,1,2\ \to\ 2,3,4 &&\text{in row }1 .
\end{aligned}
\]

Each of the 12 places occurs once. In this arrangement 3 of every 12 O are removed, and each of the other 9 has lost one neighbour. Half of the top Zn is gone.

For a mixture with \(m_n\) pits of side \(n\) in a region, the same count gives \(\sum m_n n(n+5)/2\le4\sum m_n n\), or

\[
\sum_n m_n\,n(n-3)\le0 .
\]

Pits with \(n>3\) must then be accompanied by pits with \(n<3\). This is a necessary condition and does not guarantee an arrangement.

If an edge O may serve two pits and lose two neighbours, more is possible. The \(4n-n(n-1)/2\) remaining O can take up at most two cut bonds each, so

\[
3n\le8n-n(n-1)\quad\Rightarrow\quad n\le6 .
\]

This bound is not reached by simple lattices. A search through all periodic arrangements with one pit per cell of \(4n\) sites, for \(n=1\) to 7, finds solutions up to \(n=4\). This limit belongs to cells with one pit: with two pits in a cell of 40 sites, side 5 also fits. Mixed sizes were not searched. For \(n=7\) the removed part of the top Zn plane,

\[
\frac{n(n+1)/2}{4n}=\frac{n+1}{8},
\tag{14}
\]

equals one, and nothing would remain to form a terrace with pits.

A further possibility is a pit in the floor of a pit. In bilayer 2 the O atoms lie at \(-\mathbf t\) from the Zn atoms, where in bilayer 1 they lie at \(+\mathbf t\). A rotation by 180° about the surface normal turns one arrangement into the other. A pit of side \(m\) in the floor, rotated by 180°, therefore removes a net \(m\) Zn, provided that its Zn atoms lie on the exposed floor. The sum in (9) then runs over pits at all depths, with densities referred to the projected area. As a numerical check, a pit of side 7 with one of side 2 in its floor has the net loss \(7+2=9\), and every edge O has lost one neighbour.

With floor pits of total side \(m\) inside each pit of side \(n\), the sites per pit increase to \(4(n+m)\). Unshared edges then require

\[
\frac{n(n+5)}2\le4(n+m)\quad\Rightarrow\quad m\ge\frac{n(n-3)}8 .
\]

For \(n=7\) this means \(m\ge4\), since \(m\) is an integer. A single rotated pit on that floor has side 3 at most, so several floor pits are needed, and periodic arrangements with one outer pit per cell keep the edges unshared only from \(m=5\), that is 48 sites, on. Pits within pits thus allow larger outlines than (13), again as far as this necessary condition goes.

### (g) Numbers for a crystal like ZnO

Take \(a=0.33\) nm, \(c=0.52\) nm and \(u=0.38\), which are rough typical values for ZnO. Find the pit density for \(n=3\), compare it with other sides, and check it against the charge that has to be compensated.

**Solution.** The number of sites per area is

\[
N_s=\frac{2}{\sqrt3\,(0.33\ \text{nm})^2}=10.60\ \text{nm}^{-2}.
\]

With (8), pits of side 3 are needed at the density

\[
\rho=\frac{10.60\ \text{nm}^{-2}}{4\cdot3}=0.88\ \text{nm}^{-2}=8.8\times10^{13}\ \text{cm}^{-2}.
\]

The density scales as \(1/a^2\), so \(a=0.325\) nm in place of 0.33 nm would raise it to 0.91 nm\(^{-2}\). The side length \(na\) is 0.99 nm. Single vacancies would be needed at 2.65 nm\(^{-2}\), and pits of side 4 at 0.66 nm\(^{-2}\). Meanwhile (14) gives removed parts of the top Zn plane of 0.25, 0.50 and 0.625 for \(n=1\), 3 and 4. Larger pits are fewer, but together they consume more of the terrace.

The formal charge of a full plane is \(\sigma_0=2e/A=340\) µC/cm². A quarter of it, 85 µC/cm², has to be removed. The pits do this: each takes away a net charge \(3\cdot2e=6e\), and

\[
8.84\times10^{13}\ \text{cm}^{-2}\times6\times1.602\times10^{-19}\ \text{C}=85\ \text{µC/cm}^2 .
\]

Without any compensation, (10) with \(\theta=0\) gives

\[
\Delta\phi=\frac{\sigma_0c}{2\varepsilon_0}(1-2u)\approx24\ \text{V per bilayer}
\]

for rigid ions. Electronic and ionic screening would lower this value, but the growth with thickness would persist until charge moved between the faces. An uncompensated thick crystal is therefore not a possible insulating state.

### (h) How large are the neglected effects?

Use the same parameters with a relative permittivity \(\varepsilon_r=9\), a gap of 3.4 eV, a tunnelling mass of \(0.3\,m_e\) and a temperature of 300 K, again as rough values. Estimate the effects of the leftover polarization, of the discreteness of the pits, and of adsorbed hydrogen.

**Solution.** *Leftover polarization.* By (11), point charges with \(u=0.38\) ask for \(\theta=0.24\) in place of 0.25. The pit density for \(n=3\) would be 0.85 nm\(^{-2}\), which is 4 % lower. If the density stays at the value from electron counting, (12) leaves

\[
\Delta\sigma=2\cdot340\cdot(0.38-0.375)\ \text{µC/cm}^2=3.4\ \text{µC/cm}^2 .
\]

In a slab without free carriers this produces a field

\[
F=\frac{\Delta\sigma}{\varepsilon_0\varepsilon_r}\approx4.3\ \text{MV/cm},
\]

which spans the gap over the thickness

\[
L=\frac{3.4\ \text{V}}{4.26\times10^{6}\ \text{V/cm}}=8.0\ \text{nm}.
\]

A much thinner slab can remain insulating with this field inside. In a thicker one the bands of the two faces overlap in energy, and charge has to be supplied. Full screening takes \(\Delta\sigma/e=2.1\times10^{13}\) elementary charges per cm² on each face, positive on the Zn face because that face is too negative.

Tunnelling across the gap is one way to supply it. For a triangular barrier of height \(E_g\) and width \(L\), the exponent of the transmission \(e^{-B}\) is

\[
B=2\int_0^L\frac{\sqrt{2mE_g(1-z/L)}}{\hbar}\,dz=\frac{4L}{3\hbar}\sqrt{2mE_g}\approx55 ,
\]

where \(\int_0^L\sqrt{1-z/L}\,dz=2L/3\) was used. Taken alone, the factor \(e^{-55}\) would make this path negligible. But a one-band barrier of the full gap height overstates the exponent for tunnelling between bands, because the decay constant falls again towards the valence band. For a symmetric two-band dispersion with the same mass, \(B\) is multiplied by \(3\pi/16\), which gives about 32 and raises the transmission by a factor of about \(10^{10}\). The estimate therefore does not rule out tunnelling as a source of the charge. Dopants, defects, or a small change of the pit density can supply it as well.

*Discrete pits.* Parts (d) and (e) spread the charge of the pits over the surface. Its lateral variation produces a potential ripple below. Put the missing ions in one plane on the boundary between vacuum and a dielectric. A component \(\sigma_{\mathbf G}e^{i\mathbf G\cdot\mathbf r}\) of the surface charge gives a potential that decays as \(e^{-G|z|}\) on both sides, since it must solve Laplace's equation there. The jump of the normal displacement requires \(\varepsilon_0G\phi_{\mathbf G}+\varepsilon_0\varepsilon_rG\phi_{\mathbf G}=\sigma_{\mathbf G}\), so at depth \(z\)

\[
\phi_{\mathbf G}(z)=\frac{\sigma_{\mathbf G}\,e^{-Gz}}{\varepsilon_0(1+\varepsilon_r)G}.
\tag{15}
\]

For the \(n=3\) arrangement of part (f), the sum over \(\mathbf G\) gives 0.017 V from peak to peak at depth \(c\), and a direct Coulomb sum over the missing ions gives the same value. At depth \(2c\) this one-plane model gives 0.00006 V, about 300 times less.

This decay is faster than the spacing of the pits suggests, because the longest waves cancel when all missing ions lie in one plane. The periods \(2\mathbf a_1+2\mathbf a_2\) and \(4\mathbf a_1-2\mathbf a_2\) both have length \(2\sqrt3a\) and enclose 60°, so the pit lattice is hexagonal and its shortest \(G\) is \(2\pi/(3a)\). One such vector has \(\mathbf G\cdot\mathbf a_1=\pi/3\) and \(\mathbf G\cdot\mathbf a_2=-\pi/3\), hence \(\mathbf G\cdot\mathbf t=0\). The six missing Zn and three missing O contribute the phase sums

\[
\begin{aligned}
\text{Zn:}&\quad 1+2\cos\tfrac{\pi}{3}+2\cos\tfrac{2\pi}{3}+1=2,\\
\text{O:}&\quad 1+2\cos\tfrac{\pi}{3}=2 .
\end{aligned}
\]

With opposite charges they cancel. The threefold symmetry of the pit and the reality of the charge extend this to all six shortest vectors. The next length is \(G=2\pi/(\sqrt3a)\), for which \(e^{Gc}\approx300\), as found.

In the crystal the O plane lies lower by \(d=(\tfrac12-u)c\approx0.06\) nm, and the cancellation is incomplete. Let the dielectric begin at the top Zn plane. Between this boundary and a source deeper down, the potential that joins the decaying solution in the vacuum varies as \(\cosh Gz+\varepsilon_r^{-1}\sinh Gz\). Source and point of observation may be exchanged, so an O sheet at depth \(d\) contributes below it the potential (15) multiplied by \(\cosh Gd+\varepsilon_r^{-1}\sinh Gd\). For the shortest \(G\) this factor is about 1.125. The uncancelled part, 0.125 of the O contribution, has for each of the six vectors the amplitude

\[
0.125\cdot\frac{2\cdot2e}{12A}\,\frac{e^{-Gc}}{\varepsilon_0(1+\varepsilon_r)G}\approx0.005\ \text{V}
\]

at depth \(c\). The six waves add up to 6 amplitudes below the centre of a pit and to \(-3\) amplitudes midway between three pits, a difference of about 0.04 V. With the waves of larger \(G\) included, the peak-to-peak value is about 0.05 V. Times \(e\), this is above the thermal energy of 0.026 eV. The six waves of shortest \(G\) decay by \(e^{Gc}\approx27\) over the next length \(c\), so at depth \(2c\) the ripple is about 0.002 V and well below the thermal energy. The one-plane value therefore underestimates the ripple, and the value found here still depends on where the boundary of the dielectric is drawn: placing it 0.13 nm above the top Zn plane raises the ripple at depth \(c\) to about 0.08 V.

*Hydrogen.* Let \(h\) hydrogen atoms per site be bonded to O dangling bonds. Each brings one electron, and the O–H bond still holds two, so the surplus (6) becomes \(\tfrac12(N-4n)+hN\). Setting it to zero gives

\[
\theta=\frac nN=\frac14+\frac h2 .
\]

A coverage of \(h=0.05\) raises \(\theta\) to 0.275 and the pit density by 10 %. Of the effects estimated here, this one changes the density most, though its size follows from the chosen coverage. Its sign depends on where the hydrogen binds. An OH group on a Zn dangling bond brings 7 electrons and holds 8, so it takes up one electron, and \(h\) such groups per site give \(\theta=\tfrac14-\tfrac h2\), which is 0.225 for \(h=0.05\): fewer pits are then needed.

**The model beside the real surface.** Triangular islands and pits with steps one bilayer high are known on real Zn-terminated ZnO(0001). They come in various sizes and also lie inside one another, so the assumption of equal pits on a single terrace is the first to fail. The density should then be read through (9), with the mean side and with pits at all depths included: at fixed \(\theta=1/4\), doubling the mean side halves the number of pits. Residual hydrogen and free carriers shift the balance further, by amounts that depend on preparation and doping; the 10 % and 4 % above indicate the scale for the stated inputs. The lattice parameters used are close to typical ones, but the leftover polarization depends on the small difference \(u-\tfrac38\) and is sensitive to rounding. With \(u=0.382\) in place of 0.38, the leftover charge rises from 3.4 to 4.8 µC/cm², the thickness \(L\) falls from 8.0 to 5.7 nm, and the 4 % becomes 5.6 %. The numerical output lists the remaining values for sides 1 to 7.

## Computed values

```
Counts from the carved slab (atoms per pit)
n=1: Zn 1, O 0, net Zn 1, edge O 3
n=2: Zn 3, O 1, net Zn 2, edge O 6
n=3: Zn 6, O 3, net Zn 3, edge O 9
n=4: Zn 10, O 6, net Zn 4, edge O 12
n=5: Zn 15, O 10, net Zn 5, edge O 15
n=6: Zn 21, O 15, net Zn 6, edge O 18
n=7: Zn 28, O 21, net Zn 7, edge O 21
reversed triangle n=3: net Zn 5, most bonds lost by one O 2
side 7 with side 2 in its floor: net Zn 9
sides possible without shared edge O: [1, 2, 3]
sides possible, one pit per cell, shared O allowed: [1, 2, 3, 4]
side-3 pit lattice: periods 6 a1 and 2 a1 + 2 a2
Rough inputs in the regime of ZnO
a = 0.33 nm, c = 0.52 nm, u = 0.38
relative permittivity = 9, gap = 3.4 eV
tunnelling mass = 0.3 m_e, T = 300 K
Results
surface sites = 10.60 nm^-2
n=1: pit density 2.651 nm^-2, removed part of top Zn layer 0.250
n=2: pit density 1.325 nm^-2, removed part of top Zn layer 0.375
n=3: pit density 0.884 nm^-2, removed part of top Zn layer 0.500
n=4: pit density 0.663 nm^-2, removed part of top Zn layer 0.625
n=5: pit density 0.530 nm^-2, removed part of top Zn layer 0.750
n=6: pit density 0.442 nm^-2, removed part of top Zn layer 0.875
n=7: pit density 0.379 nm^-2, removed part of top Zn layer 1.000
n=3 pit density = 8.84e+13 cm^-2
n=3 pit side n*a = 0.99 nm
formal layer charge = 340 uC/cm2
compensating charge (1/4) = 84.9 uC/cm2
bare potential step, rigid ions = 23.9 V per bilayer
Neglected effects
theta from point charges at this u = 0.240
n=3 density with that theta = 0.848 nm^-2
leftover charge at theta = 1/4: 3.40 uC/cm2
same as carriers: 2.12e+13 cm^-2
its field in the crystal = 4.26 MV/cm
thickness at which it spans the gap = 8.0 nm
tunnelling exponent in that field = 55
ripple below n=3 pits, depth c: 0.0174 V peak to peak
  direct Coulomb sum: 0.0174 V
  shift from Fourier cutoff 10 to 14: 1.8e-09 V
ripple at depth 2c: 0.00006 V peak to peak
thermal energy = 0.0259 eV
H coverage 0.05 per site: theta = 0.275, density change 10 %
```
